# Tunnel ionization of a delta-well trap: testing the weak-field formula: verification in Python

```python
# RESULT UNDER TEST
# A delta well in a uniform force has a resonance E = Er - i*Gamma/2 fixed by
#     2 pi Ai(z) [Bi(z) + i Ai(z)] = (2f)^(1/3),   z = -2E/(2f)^(2/3),
# and for weak force Gamma = exp(-2/(3f)) * (1 - 5f/3 - 10f^2/9 + O(f^3)).
# Scaled units: length 1/kappa, energy 2*E0, force 2*E0*kappa, where E0 is the
# trap depth, kappa the decay constant of the field-free state, f the scaled force.
# The program finds where exp(-2/(3f)) exceeds the true Gamma by ten percent.
import numpy as np
import mpmath as mp
from numpy.polynomial.legendre import Legendre
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import lu_factor, lu_solve, solve_banded
from scipy.optimize import brentq
from scipy.special import airy

mp.mp.dps = 80  # the width can be some 58 orders below the level energy


def resonance(force):
    """Complex resonance energy in scaled units, by Newton iteration."""
    s = mp.cbrt(2 * mp.mpf(force))
    energy = mp.mpc(-0.5)
    for _ in range(60):
        z = -2 * energy / s**2
        a, b = mp.airyai(z), mp.airybi(z)
        da, db = mp.airyai(z, derivative=1), mp.airybi(z, derivative=1)
        out, dout = b + 1j * a, db + 1j * da
        mismatch = 2 * mp.pi * a * out - s
        slope = -4 * mp.pi / s**2 * (da * out + a * dout)
        step = mismatch / slope
        energy -= step
        if abs(step) < mp.mpf(10) ** (-72):
            return energy
    raise RuntimeError("Newton iteration did not converge")


def weak_width(force):
    return mp.exp(-2 / (3 * mp.mpf(force)))


def excess(force):
    """Relative error of the weak-field width."""
    return float(weak_width(force) / (-2 * resonance(force).imag) - 1)


def correction_factors(force):
    """Stark factor, Airy factor and whole ratio Gamma/Gamma0."""
    f = mp.mpf(force)
    energy = resonance(f)
    k = mp.sqrt(-2 * energy.real)
    stark = mp.exp(-2 * (k**3 - 1) / (3 * f))
    z = k**2 / mp.cbrt(2 * f) ** 2
    airy_part = (4 * mp.pi * mp.sqrt(z) * mp.airyai(z) ** 2
                 * mp.exp(mp.mpf(4) / 3 * z**1.5))
    return stark, airy_part, -2 * energy.imag / weak_width(f)


# ---- Weak-field expansion against high-precision roots ----
small = mp.mpf("0.005")
stark_coeff = float(-(resonance(small).real + 0.5) / small**2)
assert abs(stark_coeff / 0.625 - 1) < 1e-3
stark_s, airy_s, ratio_s = correction_factors(small)
stark_slope = float((stark_s - 1) / small)
airy_slope = float((airy_s - 1) / small)
assert abs(stark_slope + 5 / 4) < 0.01
assert abs(airy_slope + 5 / 12) < 0.01


def remainder(force):
    f = mp.mpf(force)
    ratio = -2 * resonance(f).imag / weak_width(f)
    return ratio - (1 - 5 * f / 3 - 10 * f**2 / 9)


# A cubic remainder grows about eightfold when the force doubles.
growth = float(remainder(2 * small) / remainder(small))
assert 7 < growth < 10

# ---- Ten-percent force; the error must rise steadily through it ----
scan = [excess(f) for f in np.linspace(0.005, 0.15, 16)]
assert np.all(np.diff(scan) > 0) and scan[0] < 0.1 < scan[-1]
f10 = brentq(lambda f: excess(f) - 0.1, 0.03, 0.1, xtol=1e-13)
one_term = brentq(lambda f: 1 - 5*f/3 - 1/1.1, 0, 0.2)
two_term = brentq(lambda f: 1 - 5*f/3 - 10*f*f/9 - 1/1.1, 0, 0.2)
e10 = complex(resonance(f10))
gamma10 = -2 * e10.imag

# ---- Outgoing flux divided by the norm inside must equal the width ----
root = (2 * f10) ** (1 / 3)
ai0, _, bi0, _ = airy(-root * e10 / f10)


def state(x):
    ai, dai, bi, dbi = airy(-root * (x + e10 / f10))
    if x < 0:
        return ai * (bi0 + 1j * ai0), -root * dai * (bi0 + 1j * ai0)
    return (bi + 1j * ai) * ai0, -root * (dbi + 1j * dai) * ai0


x_out = 15.0
norm = sum(quad(lambda x: abs(state(x)[0]) ** 2, lo, hi,
                epsabs=0, epsrel=1e-10, limit=200)[0]
           for lo, hi in ((-18.0, 0.0), (0.0, x_out)))
psi_out, dpsi_out = state(x_out)
flux_width = (np.conj(psi_out) * dpsi_out).imag / norm
assert abs(flux_width / gamma10 - 1) < 1e-6

# ---- Time propagation after sudden switching of a strong force ----
f_time, h, dt = 0.2, 0.05, 0.05
x = h * np.arange(-500, 6001)
diagonal = 1 / h**2 - f_time * x
diagonal[500] -= 1 / h
band = np.zeros((3, x.size), complex)
band[0, 1:] = band[2, :-1] = 0.5j * dt * (-0.5 / h**2)
band[1] = 1 + 0.5j * dt * diagonal
start = np.exp(-np.abs(x))
start /= np.sqrt(h * np.sum(start**2))
psi = start.astype(complex)
times, survival = [], []
for n in range(1, 1001):
    psi = 2 * solve_banded((1, 1), band, psi) - psi
    times.append(n * dt)
    survival.append(abs(h * np.dot(start, psi)) ** 2)
times, survival = np.array(times), np.array(survival)
late = times > 15
time_width = -np.polyfit(times[late], np.log(survival[late]), 1)[0]
pole_width = float(-2 * resonance(f_time).imag)
# Switching transients still ripple at the percent level in this window.
assert abs(time_width / pole_width - 1) < 0.05

# ---- Model trap: rough values in the regime of hafnium-oxide films ----
depth, mass = 1.5, 0.2                        # eV, electron masses
gap, eps_optical, breakdown = 5.5, 4.5, 0.05  # eV, none, eV/angstrom
relaxation, temperature = 0.5, 300.0          # eV, K
hb2m = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e20
kappa = np.sqrt(depth / hb2m)
unit_energy = 2 * depth
unit_force = unit_energy * kappa
force10 = f10 * unit_force
hbar_ev = const.hbar / const.e
kb_ev = const.k / const.e


def rotated_level(force, angle, order):
    """Resonance in eV from a complex-scaled spectral-element Hamiltonian."""
    width, left, right = 8.0, -112.0, 200.0
    cells = round((right - left) / width)
    poly = Legendre.basis(order)
    inner = np.sort(poly.deriv().roots().real)
    nodes = np.concatenate(([-1.0], inner, [1.0]))
    weights = 2 / (order * (order + 1) * poly(nodes) ** 2)
    gaps = nodes[:, None] - nodes[None, :] + np.eye(order + 1)
    deriv = poly(nodes)[:, None] / poly(nodes)[None, :] / gaps
    np.fill_diagonal(deriv, 0)
    np.fill_diagonal(deriv, -deriv.sum(axis=1))
    stiff = deriv.T @ (weights[:, None] * deriv) * 2 / width
    size = cells * order + 1
    ham, metric = np.zeros((size, size), complex), np.zeros(size)
    turn = np.exp(1j * angle)
    for c in range(cells):
        part = slice(c * order, c * order + order + 1)
        pos = left + width * (c + (nodes + 1) / 2)
        local = weights * width / 2
        ham[part, part] += hb2m / turn**2 * stiff
        ham[part, part] -= np.diag(force * turn * pos * local)
        metric[part] += local
    centre = round(-left / width) * order
    ham[centre, centre] -= 2 * hb2m * kappa / turn
    ham, metric = ham[1:-1, 1:-1], metric[1:-1]
    factors = lu_factor(ham + depth * np.diag(metric))
    vec = np.zeros(size - 2, complex)
    vec[centre - 1] = 1
    for _ in range(12):
        vec = lu_solve(factors, metric * vec)
        vec /= np.linalg.norm(vec)
    return (vec @ ham @ vec) / (vec @ (metric * vec))


level = e10 * unit_energy
rot_a = rotated_level(force10, 0.5, 14)
rot_b = rotated_level(force10, 0.4, 16)
for value in (rot_a, rot_b):
    assert abs(value.real - level.real) < 1e-8
    assert abs(value.imag / level.imag - 1) < 1e-4


# ---- Sizes of neglected effects, through the tunnelling exponent ----
def exponent(e_bind, kin=hb2m, e_gap=np.inf, coulomb=0.0):
    disc = np.sqrt(e_bind**2 - 4 * force10 * coulomb)
    lo, hi = (e_bind - disc) / (2*force10), (e_bind + disc) / (2*force10)

    def decay(pos):
        u = max(e_bind - force10 * pos - coulomb / pos, 0.0)
        return np.sqrt(u * (1 - u / e_gap) / kin)
    return 2 * quad(decay, lo, hi, epsabs=1e-10, limit=200)[0]


base = exponent(depth)
assert abs(base - 2 / (3 * f10)) < 1e-6
charge = const.e / (4 * np.pi * const.epsilon_0) * 1e10 / eps_optical
factor_coulomb = np.exp(base - exponent(depth, coulomb=charge))
factor_band = np.exp(base - exponent(depth, e_gap=gap))
factor_mass = np.exp(base - exponent(depth, kin=hb2m / 1.1))
factor_relax = np.exp(base - exponent(depth + relaxation))
# Sum over transverse momentum for a zero-range trap in three dimensions.
factor_3d = quad(lambda q: np.exp(-2 * (q**3 - 1) / (3 * f10)), 1, 3,
                 epsabs=1e-13)[0]
assert abs(factor_3d / (f10 / 2) - 1) < 0.1
slope = 2 * kappa / force10
numeric_slope = (exponent(depth + 0.01) - exponent(depth - 0.01)) / 0.02
assert abs(numeric_slope / slope - 1) < 1e-4
crossover = 1 / (kb_ev * slope)

# ---- Output ----
stark10, airy10, ratio10 = [float(v) for v in correction_factors(f10)]
print(f"Stark coefficient at f=0.005 (scaled): {stark_coeff:.5f}")
print(f"Stark part of first-order slope: {stark_slope:.4f}")
print(f"Airy part of first-order slope: {airy_slope:.4f}")
print(f"Remainder growth on doubling f: {growth:.3f}")
print(f"Ten-percent scaled force f10: {f10:.6f}")
print(f"One-term estimate of f10: {one_term:.6f}")
print(f"Two-term estimate of f10: {two_term:.6f}")
print(f"Scaled Re E at f10: {e10.real:.8f}")
print(f"Scaled Gamma at f10: {gamma10:.6e}")
print(f"Scaled Gamma from flux/norm: {flux_width:.6e}")
print(f"Gamma/Gamma0 at f10: {ratio10:.6f}")
print(f"  Stark factor: {stark10:.6f}")
print(f"  Airy factor: {airy10:.6f}")
print(f"  remaining factor: {ratio10 / stark10 / airy10:.6f}")
print(f"Time test, scaled force: {f_time:.2f}")
print(f"  Gamma from pole (scaled): {pole_width:.5f}")
print(f"  Gamma from decay (scaled): {time_width:.5f}")
print(f"  weak-field Gamma (scaled): {float(weak_width(f_time)):.5f}")
print(f"Trap depth, rough: {depth:.2f} eV")
print(f"Tunnelling mass, rough: {mass:.2f} electron masses")
print(f"Decay constant kappa: {kappa:.5f} 1/angstrom")
print(f"Force unit 2*E0*kappa: {unit_force:.5f} eV/angstrom")
print(f"Ten-percent field: {force10:.5f} eV/angstrom")
print(f"Ten-percent field, converted: {force10 * 100:.3f} MV/cm")
print(f"Level at that field: {level.real:.6f} eV")
print(f"Width at that field: {-2 * level.imag:.5e} eV")
print(f"Width, rotated grid A: {-2 * rot_a.imag:.5e} eV")
print(f"Width shift, grid B minus A: {-2*(rot_b-rot_a).imag:.1e} eV")
print(f"Weak-field width there: {unit_energy*np.exp(-base):.5e} eV")
print(f"Lifetime there: {hbar_ev / (-2 * level.imag):.4e} s")
print(f"Tunnel exit distance E0/F: {depth / force10:.2f} angstrom")
print("Table: F (eV/angstrom), f, Gamma (eV), Gamma0 (eV), error (%)")
for force in (0.02, 0.03, 0.04, 0.05, 0.06):
    f = force / unit_force
    true = float(-2 * resonance(f).imag) * unit_energy
    weak = float(weak_width(f)) * unit_energy
    print(f"  {force:.2f} {f:.5f} {true:.4e} {weak:.4e} "
          f"{100 * (weak / true - 1):.2f}")
print("Neglected effects at the ten-percent field (from the exponent alone):")
print(f"  three-dimensional emission: {factor_3d:.4f}")
print(f"  Coulomb tail (overestimate), permittivity {eps_optical}: {factor_coulomb:.1f}")
print(f"  nonparabolic band, gap {gap} eV: {factor_band:.2f}")
print(f"  mass larger by ten percent: {factor_mass:.3f}")
print(f"  depth raised by {relaxation} eV: {factor_relax:.2e}")
print(f"Exponent slope with depth: {slope:.2f} 1/eV")
print(f"1/(kB T) at {temperature:.0f} K: {1/(kb_ev*temperature):.2f} 1/eV")
print(f"Thermal activation helps above (rigid level, no relaxation): {crossover:.0f} K")
print(f"Rough breakdown field taken: {breakdown:.3f} eV/angstrom")
print(f"Ten-percent field / breakdown field: {force10 / breakdown:.2f}")
print("PASS")
```

It prints:

```
Stark coefficient at f=0.005 (scaled): 0.62517
Stark part of first-order slope: -1.2465
Airy part of first-order slope: -0.4131
Remainder growth on doubling f: 8.184
Ten-percent scaled force f10: 0.051364
One-term estimate of f10: 0.054545
Two-term estimate of f10: 0.052694
Scaled Re E at f10: -0.50170576
Scaled Gamma at f10: 2.098157e-06
Scaled Gamma from flux/norm: 2.098157e-06
Gamma/Gamma0 at f10: 0.909091
  Stark factor: 0.935687
  Airy factor: 0.980326
  remaining factor: 0.991075
Time test, scaled force: 0.20
  Gamma from pole (scaled): 0.02349
  Gamma from decay (scaled): 0.02357
  weak-field Gamma (scaled): 0.03567
Trap depth, rough: 1.50 eV
Tunnelling mass, rough: 0.20 electron masses
Decay constant kappa: 0.28061 1/angstrom
Force unit 2*E0*kappa: 0.84182 eV/angstrom
Ten-percent field: 0.04324 eV/angstrom
Ten-percent field, converted: 4.324 MV/cm
Level at that field: -1.505117 eV
Width at that field: 6.29447e-06 eV
Width, rotated grid A: 6.29447e-06 eV
Width shift, grid B minus A: -6.6e-14 eV
Weak-field width there: 6.92392e-06 eV
Lifetime there: 1.0457e-10 s
Tunnel exit distance E0/F: 34.69 angstrom
Table: F (eV/angstrom), f, Gamma (eV), Gamma0 (eV), error (%)
  0.02 0.02376 1.8732e-12 1.9521e-12 4.21
  0.03 0.03564 2.1142e-08 2.2527e-08 6.55
  0.04 0.04752 2.2179e-06 2.4200e-06 9.11
  0.05 0.05939 3.5755e-05 4.0038e-05 11.98
  0.06 0.07127 2.2556e-04 2.5996e-04 15.25
Neglected effects at the ten-percent field (from the exponent alone):
  three-dimensional emission: 0.0245
  Coulomb tail (overestimate), permittivity 4.5: 52.9
  nonparabolic band, gap 5.5 eV: 3.07
  mass larger by ten percent: 0.531
  depth raised by 0.5 eV: 9.09e-04
Exponent slope with depth: 12.98 1/eV
1/(kB T) at 300 K: 38.68 1/eV
Thermal activation helps above (rigid level, no relaxation): 894 K
Rough breakdown field taken: 0.050 eV/angstrom
Ten-percent field / breakdown field: 0.86
PASS
```
